# Nonlinear Grahame relation for screening of ferroelectric bound charge: verification in Python

```python
"""Grahame relation for a symmetric mobile-charge layer (Gaussian units):
    sigma = sigma_star * sinh(e*phi0/(2*k*T)),
    sigma_star = sqrt(2*eps*n0*k*T/pi).
sigma: net fixed charge per area at x=0, including the film-side field;
phi0: surface potential relative to the bulk; eps: layer permittivity;
n0: bulk density of each carrier sign; u = e*phi/(k*T);
lam: Debye length, lam^2 = eps*k*T/(8*pi*n0*e^2).
The relation is tested against a finite-volume solution of Poisson's equation.
Example: shorted metal / hafnia / nearly intrinsic germanium capacitor.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

# Rough typical inputs
T = 300.0
eps = 16.0
n0 = 2.0e13                 # cm^-3
sigma_uc = 0.1              # uC/cm^2
P_uc = 20.0                 # uC/cm^2
eps_film = 30.0
d_film = 10.0               # nm
gap = 0.66                  # eV, germanium near 300 K
gap_extrap = 0.78           # eV, linear extrapolation of the gap to 0 K
m_long, m_trans = 1.59, 0.082   # L-valley masses / free-electron mass
donors = 1.0e13             # cm^-3, residual doping
T_hot = 358.15
barrier, m_tunnel = 2.0, 0.2    # eV and free-electron masses, hafnia

# Gaussian constants and conversions
statc = sc.c * 10.0         # statcoulomb per coulomb
e = sc.e * statc
kT = sc.k * T * 1e7         # erg
volt_T = sc.k * T / sc.e    # thermal voltage in V
uc = 1e-6 * statc           # statcoulomb per microcoulomb
sigma = sigma_uc * uc


def sigma_scale(temp, dens):
    return np.sqrt(2 * eps * dens * sc.k * temp * 1e7 / np.pi)


def grahame_u(charge, temp=T, dens=n0):
    return 2 * np.arcsinh(charge / sigma_scale(temp, dens))


sig_star = sigma_scale(T, n0)
lam = np.sqrt(eps * kT / (8 * np.pi * n0 * e**2)) * 1e7       # nm
b = eps * kT / (2 * np.pi * e * sigma) * 1e7                  # nm
u0 = grahame_u(sigma)
phi0 = u0 * volt_T

# Finite-volume grid in nm: uniform near the surface, then growing cells
h, n_uniform = 0.25, 480
width = np.concatenate([np.full(n_uniform, h),
                        h * 1.02 ** np.arange(1, 341)])
face = np.concatenate([[0.0], np.cumsum(width)])
x = 0.5 * (face[1:] + face[:-1])
link = 1 / np.diff(x)
coef = 4 * np.pi * n0 * e**2 / (eps * kT) * 1e-14             # nm^-2


def solve_poisson(charge, start=None, ref_n=1.0, ref_u=0.0):
    """Newton solution; electron density/n0 = ref_n*exp(u-ref_u)."""
    slope = 4 * np.pi * e * charge / (eps * kT) * 1e-7        # nm^-1
    u = np.zeros_like(x) if start is None else start.copy()
    for _ in range(1000):
        n = ref_n * np.exp(u - ref_u)
        p = np.exp(-u)
        flux = link * np.diff(u)
        res = -coef * width * (n - p)
        res[:-1] += flux
        res[1:] -= flux
        res[0] += slope
        diag = -coef * width * (n + p)
        diag[:-1] -= link
        diag[1:] -= link
        band = np.zeros((3, len(x)))
        band[0, 1:] = link
        band[1] = diag
        band[2, :-1] = link
        step = solve_banded((1, 1), band, -res)
        u = u + step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson solver did not converge")
    n = ref_n * np.exp(u - ref_u)
    curvature = coef * (n - np.exp(-u))[0]
    surface = u[0] + slope * h / 2 - curvature * h**2 / 8
    return surface, u, n


# Surface potential from weak to strong screening
rows = []
for ratio in (0.05, 0.5, 5.0, 50.0, sigma / sig_star):
    numeric = solve_poisson(ratio * sig_star)[0]
    formula = grahame_u(ratio * sig_star)
    assert abs(numeric - formula) < 2e-3 * max(formula, 1.0)
    rows.append((ratio, numeric, formula, 2 * ratio))
decade = rows[3][1] - rows[2][1]
assert abs(decade / (2 * np.log(10)) - 1) < 0.01

# Debye limit and its first nonlinear correction
small_sigma = 0.4 * sig_star
u_small = solve_poisson(small_sigma)[0]
debye_sigma = eps * u_small * kT / e / (4 * np.pi * lam * 1e-7)
excess = small_sigma / debye_sigma - 1
assert abs(excess / (u_small**2 / 24) - 1) < 0.05
u_tiny = solve_poisson(0.01 * sig_star)[0]
tiny_debye = eps * u_tiny * kT / e / (4 * np.pi * lam * 1e-7)
assert abs(0.01 * sig_star / tiny_debye - 1) < 1e-3

# Profile, contact density and depth of half the screening charge
u_num, profile, n_num = solve_poisson(sigma)


def closed_profile(pos):
    return 4 * np.arctanh(np.tanh(u0 / 4) * np.exp(-pos / lam))


profile_error = np.max(np.abs(profile - closed_profile(x)))
assert profile_error < 5e-3
contact = 2 * np.pi * sigma**2 / (eps * kT)
assert abs(2 * n0 * (np.cosh(u_num) - 1) / contact - 1) < 5e-3
space = np.concatenate([[0.0], np.cumsum(width * (n_num - np.exp(-profile)))])
half_fraction = np.interp(b, face, space) / space[-1]
assert abs(half_fraction - 0.5) < 0.01

# Total screening charge from the closed profile
integral = quad(lambda t: np.sinh(closed_profile(np.exp(t))) * np.exp(t),
                np.log(1e-6), np.log(30 * lam), limit=400)[0]
screen = 2 * e * n0 * integral * 1e-7
assert abs(screen / sigma - 1) < 1e-4

# Capacitance from the relation and from numerical solutions
farad = sc.c**2 * 1e-5      # cm per farad
cap = eps / (4 * np.pi * lam * 1e-7) * np.cosh(u0 / 2) / farad * 1e6
du = solve_poisson(1.01 * sigma)[0] - solve_poisson(0.99 * sigma)[0]
cap_num = 0.02 * sigma_uc / (du * volt_T)
assert abs(cap / cap_num - 1) < 5e-3

# Independent SI evaluation of the charge scale
scale_si = np.sqrt(8 * eps * sc.epsilon_0 * n0 * 1e6 * sc.k * T) * 100
assert abs(scale_si / (sig_star / uc) - 1) < 1e-6

# Film-side depolarization for a shorted capacitor without built-in voltage
field_film = phi0 / (d_film * 1e-7) / 1e6
film_uc = eps_film * sc.epsilon_0 * phi0 / (d_film * 1e-9) * 100
trap_uc = P_uc - sigma_uc - film_uc
field_ge = sigma_uc * 0.01 / (eps * sc.epsilon_0) / 1e8
assert trap_uc > 0

# Fermi-Dirac electrons in the first integral
m_dos = (m_long * m_trans**2) ** (1 / 3)
Nc = 8 * (m_dos * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


def fermi_pressure(u):
    return float(mp.re(-mp.polylog(2.5, -mp.e**(u - np.log(Nc / n0)))))


drive = 4 * (sigma / sig_star)**2
u_fd = brentq(lambda u: Nc / n0 * (fermi_pressure(u) - fermi_pressure(0.0))
              + np.exp(-u) - 1 - drive, u0 - 1, u0 + 1)
shift_fd = (u_fd - u0) * volt_T * 1e3

# Residual donors, with the potential measured from the doped bulk
n_bulk = donors / 2 + np.sqrt(donors**2 / 4 + n0**2)
p_bulk = n0**2 / n_bulk
u_doped = brentq(lambda u: (n_bulk * (np.exp(u) - 1)
                 + p_bulk * (np.exp(-u) - 1) - donors * u) / n0 - drive,
                 u0 - 2, u0 + 2)
shift_doped = (u_doped - u0) * volt_T * 1e3

# Hard-wall confinement: self-consistent Schrodinger-Poisson solution
m_normal = 3 / (1 / m_long + 2 / m_trans)
near = x < 90.0


def quantum_surface(mass):
    m = mass * sc.m_e
    hop = sc.hbar**2 / (2 * m * (h * 1e-9)**2) / (sc.k * T)
    wave = np.sqrt(2 * np.pi * sc.hbar**2 / (m * sc.k * T)) * 1e9
    u = profile.copy()
    for _ in range(60):
        diag = 2 * hop - u[:n_uniform]
        diag[0] += hop
        diag[-1] -= hop
        level, vec = eigh_tridiagonal(diag, np.full(n_uniform - 1, -hop))
        dens = wave / h * (vec**2 @ np.exp(-level))
        n = np.exp(u)
        n[near] = dens[near[:n_uniform]]
        surface, new, _ = solve_poisson(sigma, u, n, u)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-4:
            return surface
    raise AssertionError("Schrodinger-Poisson loop did not converge")


shift_q = (quantum_surface(m_normal) - u_num) * volt_T * 1e3
shift_heavy = (quantum_surface(1.0) - u_num) * volt_T * 1e3
assert 0 < shift_heavy < 0.7 * shift_q

# Temperature of use, correlations and tunnelling
n_hot = n0 * (T_hot / T)**1.5 * np.exp(
    -gap_extrap * sc.e / (2 * sc.k) * (1 / T_hot - 1 / T))
phi_hot = grahame_u(sigma, T_hot, n_hot) * sc.k * T_hot / sc.e
coupling = e**2 / (eps * kT) * 1e7 / b
decay = np.sqrt(2 * m_tunnel * sc.m_e * barrier * sc.e) / sc.hbar
log_tunnel = -2 * decay * d_film * 1e-9 / np.log(10)
n_surface = n0 * np.exp(u0)
n_full = 2 * np.pi * (P_uc * uc)**2 / (eps * kT)
assert n_surface < 0.2 * Nc and n_full > Nc
assert phi0 < gap and coupling < 1

print(f"Inputs: T = {T:.0f} K, eps = {eps:.0f}, n0 = {n0:.1e} cm^-3")
print(f"Net charge sigma = {sigma_uc:.2f} uC/cm2; P = {P_uc:.0f} uC/cm2")
print(f"Film: {d_film:.0f} nm, permittivity {eps_film:.0f}")
print(f"Thermal voltage kT/e = {volt_T*1e3:.2f} mV")
print(f"Debye length lambda = {lam:.1f} nm")
print(f"Charge scale sigma* = {sig_star/uc:.3e} uC/cm2")
print(f"Ratio sigma/sigma* = {sigma/sig_star:.2f}")
print("sigma/sigma*, u0 numerical, u0 Grahame, u0 linear (dimensionless):")
for row in rows:
    print("  {:9.3f} {:10.4f} {:10.4f} {:10.4f}".format(*row))
print(f"Correction test: u0 = {u_small:.4f}, excess charge = {excess:.5f}, "
      f"u0^2/24 = {u_small**2/24:.5f}")
print(f"Numerical rise of u0, ratio 5 to 50: {decade:.4f}")
print(f"Strong-screening rise per decade = {2*np.log(10)*volt_T*1e3:.1f} mV")
print(f"Surface potential, Grahame = {phi0:.4f} V")
print(f"Surface potential, logarithmic limit = "
      f"{2*volt_T*np.log(2*sigma/sig_star):.4f} V")
print(f"Surface potential, linear Debye = {2*volt_T*sigma/sig_star:.3f} V")
print(f"Largest profile difference in u = {profile_error:.1e}")
print(f"Integrated screening charge / sigma = {screen/sigma:.6f}")
print(f"Half-charge depth b = {b:.2f} nm; fraction inside = "
      f"{half_fraction:.4f}")
print(f"Surface electron density = {n_surface:.3e} cm^-3")
print(f"Capacitance: formula {cap:.3f}, numerical {cap_num:.3f} uF/cm2")
print(f"Field in germanium at surface = {field_ge:.4f} MV/cm")
print(f"Depolarizing field in film = {field_film:.3f} MV/cm")
print(f"Charge taken by film field = {film_uc:.3f} uC/cm2")
print(f"Implied trapped compensation = {trap_uc:.2f} uC/cm2")
print("Neglected effects:")
print(f"Band density Nc = {Nc:.3e} cm^-3; n_surface/Nc = {n_surface/Nc:.3f}")
print(f"Fermi-Dirac shift of phi0 = {shift_fd:+.2f} mV")
print(f"L-valley masses = {m_long:.2f}, {m_trans:.3f} m0; "
      f"normal mass = {m_normal:.3f} m0")
print(f"Hard-wall confinement shift of phi0 = {shift_q:+.1f} mV")
print(f"Hard-wall confinement shift for mass 1 m0 = {shift_heavy:+.1f} mV")
print(f"Donors {donors:.1e} cm^-3: shift of phi0 = {shift_doped:+.1f} mV")
print(f"At {T_hot:.2f} K: n0 = {n_hot:.2e} cm^-3, phi0 = {phi_hot:.4f} V")
print(f"Extrapolated gap used for n0(T) = {gap_extrap:.2f} eV")
print(f"Coupling parameter = {coupling:.3f}")
print(f"Band bending / gap = {phi0/gap:.3f}, with gap = {gap:.2f} eV")
print(f"Film barrier = {barrier:.1f} eV, tunnelling mass = {m_tunnel:.1f} m0")
print(f"log10 of direct tunnelling factor = {log_tunnel:.1f}")
print(f"If all P reached Ge: Boltzmann density = {n_full:.2e} cm^-3, "
      f"ratio to Nc = {n_full/Nc:.0f}")
print("PASS")
```

Output:

```
Inputs: T = 300 K, eps = 16, n0 = 2.0e+13 cm^-3
Net charge sigma = 0.10 uC/cm2; P = 20 uC/cm2
Film: 10 nm, permittivity 30
Thermal voltage kT/e = 25.85 mV
Debye length lambda = 756.0 nm
Charge scale sigma* = 9.689e-04 uC/cm2
Ratio sigma/sigma* = 103.21
sigma/sigma*, u0 numerical, u0 Grahame, u0 linear (dimensionless):
      0.050     0.1000     0.1000     0.1000
      0.500     0.9624     0.9624     1.0000
      5.000     4.6249     4.6249    10.0000
     50.000     9.2106     9.2105   100.0000
    103.206    10.6599    10.6598   206.4113
Correction test: u0 = 0.7801, excess charge = 0.02553, u0^2/24 = 0.02536
Numerical rise of u0, ratio 5 to 50: 4.5857
Strong-screening rise per decade = 119.1 mV
Surface potential, Grahame = 0.2756 V
Surface potential, logarithmic limit = 0.2756 V
Surface potential, linear Debye = 5.336 V
Largest profile difference in u = 1.3e-04
Integrated screening charge / sigma = 1.000000
Half-charge depth b = 7.32 nm; fraction inside = 0.5000
Surface electron density = 8.522e+17 cm^-3
Capacitance: formula 1.934, numerical 1.934 uF/cm2
Field in germanium at surface = 0.0706 MV/cm
Depolarizing field in film = 0.276 MV/cm
Charge taken by film field = 0.732 uC/cm2
Implied trapped compensation = 19.17 uC/cm2
Neglected effects:
Band density Nc = 1.038e+19 cm^-3; n_surface/Nc = 0.082
Fermi-Dirac shift of phi0 = +0.37 mV
L-valley masses = 1.59, 0.082 m0; normal mass = 0.120 m0
Hard-wall confinement shift of phi0 = +20.5 mV
Hard-wall confinement shift for mass 1 m0 = +7.3 mV
Donors 1.0e+13 cm^-3: shift of phi0 = -6.4 mV
At 358.15 K: n0 = 3.02e+14 cm^-3, phi0 = 0.2398 V
Extrapolated gap used for n0(T) = 0.78 eV
Coupling parameter = 0.475
Band bending / gap = 0.418, with gap = 0.66 eV
Film barrier = 2.0 eV, tunnelling mass = 0.2 m0
log10 of direct tunnelling factor = -28.1
If all P reached Ge: Boltzmann density = 3.41e+22 cm^-3, ratio to Nc = 3284
PASS
```
